# Riccati equation for the admittance of an oxide with border traps: test program

```python
"""Border-trap admittance of an oxide on silicon.
Result under test:
    dY/dx = -Y^2/(j w eps) + q^2 N ln(1 + j w tau)/tau,  Y(0) = j w Cs,
    tau(x) = tau0 exp(2 kappa x).
Y: small-signal admittance per area looking towards silicon; x: distance
from silicon; w: angular frequency; eps: oxide permittivity; N: trap density
per volume and energy; tau: capture time; Cs: silicon capacitance per area.
Lengths are in cm and N is per cm^3 and eV, so q^2 N becomes q N.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q = sc.e
temperature = 300.0
kT = sc.k * temperature
thermal_voltage = kT / q
eps_ox = 3.9 * sc.epsilon_0 / 100
eps_si = 11.7 * sc.epsilon_0 / 100
thickness = 5e-7
trap_density = 1e19
doping = 1e17
surface_density = 1e19
cross_section = 1e-15
velocity = 1e7
barrier_eV = 3.1
oxide_mass = 0.40
kappa = np.sqrt(2 * oxide_mass * sc.m_e * barrier_eV * q) / sc.hbar / 100
tau0 = 1 / (surface_density * velocity * cross_section)


def silicon_charge(bending):
    """Accumulation charge (C/cm^2), Boltzmann; bending is in kT/q."""
    return np.sqrt(2 * eps_si * kT * doping
                   * (np.exp(bending) - bending - 1))


bending = np.log(surface_density / doping)
charge = silicon_charge(bending)
Cs = eps_si * q * (surface_density - doping) / charge
step = 1e-4
Cs_numeric = (silicon_charge(bending + step)
              - silicon_charge(bending - step)) / (2 * step * thermal_voltage)
assert abs(Cs / Cs_numeric - 1) < 1e-6
oxide_field = charge / eps_ox


def capture_time(x, time0=tau0, field=0.0):
    """Capture time; a nonzero field (V/cm) tilts the tunnel barrier."""
    if field == 0:
        action = kappa * x
    else:
        action = (kappa * 2 * barrier_eV / (3 * field)
                  * (1 - (1 - field * x / barrier_eV) ** 1.5))
    return time0 * np.exp(2 * action)


def riccati(freq, density=trap_density, cs=Cs, time0=tau0, field=0.0):
    w = 2 * np.pi * freq

    def slope(x, Y):
        tau = capture_time(x, time0, field)
        return (q * density * np.log1p(1j * w * tau) / tau
                - Y**2 / (1j * w * eps_ox))

    sol = solve_ivp(slope, (0, thickness), [1j * w * cs], method="DOP853",
                    rtol=1e-11, atol=1e-14 * w * cs)
    assert sol.success
    return sol.y[0, -1]


def cap_loss(Y, freq):
    w = 2 * np.pi * freq
    return Y.imag / w, Y.real / w


# Nonlinear rate equation in time, for a sinusoidal shift of the trap level.
# The capture rate is also modulated, by an arbitrary exponent.
def driven_response(w_tau, rate_exponent):
    level = np.linspace(-25, 25, 501)
    boltz = np.exp(level)
    per_cycle, cycles, amplitude = 400, 12, 0.02
    dt = 2 * np.pi / w_tau / per_cycle
    f = 1 / (1 + boltz)
    rc, re = 1.0, boltz
    harmonic = np.zeros(level.size, complex)
    for k in range(1, per_cycle * cycles + 1):
        phase = 2 * np.pi * k / per_cycle
        shift = amplitude * np.sin(phase)
        rc_new = np.exp(rate_exponent * shift)
        re_new = rc_new * boltz * np.exp(-shift)
        f = ((f + dt / 2 * (rc - (rc + re) * f + rc_new))
             / (1 + dt / 2 * (rc_new + re_new)))
        rc, re = rc_new, re_new
        if k > per_cycle * (cycles - 1):
            harmonic += f * np.exp(-1j * phase) * 2 / per_cycle
    return np.sum(harmonic) * (level[1] - level[0]) / (-1j * amplitude)


kinetic_error = 0.0
for w_tau in (0.5, 5.0):
    formula = np.log(1 + 1j * w_tau) / (1j * w_tau)
    for exponent in (0.0, 1.7):
        error = abs(driven_response(w_tau, exponent) / formula - 1)
        kinetic_error = max(kinetic_error, error)
assert kinetic_error < 1e-3


# Poisson equation on a grid with separate trap levels, no Riccati equation
# and no logarithm. Current is summed at the silicon contact.
def network(freq, density, gate_traps=False):
    w = 2 * np.pi * freq
    cells = 2000
    x = np.linspace(0, thickness, cells + 1)
    h = x[1] - x[0]
    level = np.linspace(-30, 30, 601)
    f0 = 1 / (1 + np.exp(level))

    def trap_cap(distance):
        y = w * capture_time(distance)[:, None]
        response = f0 * (1 - f0) / (1 + 1j * y * f0)
        return q * density * response.sum(axis=1) * (level[1] - level[0])

    to_si = trap_cap(x)
    to_gate = np.zeros(cells + 1, complex)
    if gate_traps:
        near_gate = x > thickness / 2
        to_si[near_gate] = 0
        to_gate[near_gate] = trap_cap(thickness - x)[near_gate]
    width = np.full(cells + 1, h)
    width[0] = width[-1] = h / 2
    link = eps_ox / h
    bands = np.zeros((3, cells), complex)
    bands[0, 1:] = -link
    bands[2, :-1] = -link
    bands[1] = 2 * link + (width * (to_si + to_gate))[:-1]
    bands[1, 0] += Cs - link
    source = (width * to_gate)[:-1]
    source[-1] += link
    potential = np.append(solve_banded((1, 1), bands, source), 1.0)
    return 1j * w * (Cs * potential[0] + np.sum(width * to_si * potential))


network_cap_error = network_loss_error = 0.0
for freq, density in ((1e3, 1e19), (1e5, 1e19), (1e5, 1e21)):
    c_grid, g_grid = cap_loss(network(freq, density), freq)
    c_ric, g_ric = cap_loss(riccati(freq, density), freq)
    network_cap_error = max(network_cap_error, abs(c_grid / c_ric - 1))
    network_loss_error = max(network_loss_error, abs(g_grid / g_ric - 1))
assert network_cap_error < 1e-4
assert network_loss_error < 1e-3

series_length = eps_ox / Cs
no_trap_cap = 1 / (thickness / eps_ox + 1 / Cs)
assert abs(cap_loss(riccati(1e5, 0.0), 1e5)[0] / no_trap_cap - 1) < 1e-8


def probed_depth(freq):
    return (1 - np.log(2 * np.pi * freq * tau0)) / (2 * kappa)


def weak_laws(freq, density):
    """G/w and -dC/dln(w), both in F/cm^2, to first order in density."""
    lever2 = (probed_depth(freq) + series_length) ** 2
    total2 = (thickness + series_length) ** 2
    spread = 1 / (4 * kappa**2)
    loss = (np.pi * q * density / (4 * kappa)
            * (lever2 + (1 + np.pi**2 / 4) * spread) / total2)
    fall = (q * density / (2 * kappa)
            * (lever2 + (1 + np.pi**2 / 12) * spread) / total2)
    return loss, fall


def capacitance_fall(freq, density):
    d = 0.05
    low = cap_loss(riccati(freq * np.exp(-d), density), freq * np.exp(-d))[0]
    high = cap_loss(riccati(freq * np.exp(d), density), freq * np.exp(d))[0]
    return (low - high) / (2 * d)


weak_error = 0.0
for freq in (1e3, 1e5, 1e6):
    loss_law, fall_law = weak_laws(freq, 1e16)
    loss_num = cap_loss(riccati(freq, 1e16), freq)[1]
    fall_num = capacitance_fall(freq, 1e16)
    weak_error = max(weak_error, abs(loss_num / loss_law - 1),
                     abs(fall_num / fall_law - 1))
assert weak_error < 2e-3

# Sizes of neglected effects at one frequency.
f_ref = 1e5
w_ref = 2 * np.pi * f_ref
Y_ref = riccati(f_ref)
C_ref, loss_ref = cap_loss(Y_ref, f_ref)


def changes(Y):
    c, g = cap_loss(Y, f_ref)
    return 100 * (c / C_ref - 1), 100 * (g / loss_ref - 1)


# Fermi-Dirac carriers at the same surface density.
dos_mass = 1.08 * sc.m_e
Nc = 2 * (dos_mass * kT / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6


def fermi(order, eta):
    return float(mp.re(-mp.polylog(order + 1, -mp.exp(eta))))


eta_s = brentq(lambda e: Nc * fermi(0.5, e) - surface_density, -8, -0.01)
eta_b = brentq(lambda e: Nc * fermi(0.5, e) - doping, -12, -0.01)
charge_fd = np.sqrt(2 * eps_si * kT * (
    Nc * (fermi(1.5, eta_s) - fermi(1.5, eta_b)) - doping * (eta_s - eta_b)))
Cs_fd = eps_si * q * (surface_density - doping) / charge_fd

# Confinement: extra mean distance of carriers in a triangular well, with
# only the lowest subband occupied. Higher subbands make it larger.
si_field = charge / eps_si * 100
well_length = (sc.hbar**2 / (2 * 0.916 * sc.m_e * q * si_field)) ** (1 / 3)
mean_distance = 2 / 3 * abs(ai_zeros(1)[0][0]) * well_length
dead_layer = (mean_distance - thermal_voltage / si_field) * 100
Cs_quantum = 1 / (1 / Cs + dead_layer / eps_si)

capture_barrier = 0.2
tau0_hot = tau0 * np.exp(capture_barrier / thermal_voltage)
series_resistance = 1e-3
effects = [
    ("degenerate carriers", riccati(f_ref, cs=Cs_fd)),
    ("one-subband confinement (Cs only)", riccati(f_ref, cs=Cs_quantum)),
    ("barrier tilt", riccati(f_ref, field=oxide_field)),
    ("0.2 eV capture barrier", riccati(f_ref, time0=tau0_hot)),
    ("equal traps near gate", network(f_ref, trap_density, True)),
    ("series resistance", 1 / (1 / Y_ref + series_resistance)),
]
leakage = (q**2 / sc.h * kappa / (2 * np.pi * thickness)
           * np.exp(-2 * kappa * thickness))

print(f"temperature {temperature:.0f} K, kT/q {1e3*thermal_voltage:.2f} mV")
print(f"oxide thickness {thickness*1e7:.1f} nm")
print(f"relative permittivities: oxide {eps_ox*100/sc.epsilon_0:.1f}, "
      f"silicon {eps_si*100/sc.epsilon_0:.1f}")
print(f"trap density {trap_density:.1e} cm^-3 eV^-1")
print(f"doping {doping:.1e}, surface density {surface_density:.1e} cm^-3")
print(f"cross-section {cross_section:.1e} cm2, velocity {velocity:.1e} cm/s")
print(f"barrier {barrier_eV:.1f} eV, oxide mass {oxide_mass:.2f} m0")
print(f"kappa {kappa*1e-7:.3f} nm^-1, 1/(2 kappa) {1e7/(2*kappa):.4f} nm")
print(f"tau0 {tau0:.2e} s")
print(f"silicon charge {charge*1e6:.3f} uC/cm2")
print(f"silicon capacitance Cs {Cs*1e6:.3f} uF/cm2")
print(f"oxide capacitance {eps_ox/thickness*1e6:.4f} uF/cm2")
print(f"series length s = eps/Cs {series_length*1e7:.3f} nm")
print(f"no-trap total capacitance {no_trap_cap*1e6:.5f} uF/cm2")
print(f"oxide field at silicon {oxide_field*1e-6:.3f} MV/cm")
print("Riccati results: f, probed depth, C, G/w, weak-law G/w")
for freq in (1e3, 1e4, 1e5, 1e6):
    c, g = cap_loss(riccati(freq), freq)
    print(f"{freq/1e3:6.0f} kHz {probed_depth(freq)*1e7:.3f} nm "
          f"{c*1e6:.5f} uF/cm2 {g*1e9:.3f} {weak_laws(freq, trap_density)[0]*1e9:.3f} nF/cm2")
loss_law, fall_law = weak_laws(f_ref, trap_density)
fall_ref = capacitance_fall(f_ref, trap_density)
weight = (probed_depth(f_ref) + series_length) / (thickness + series_length)
print("At 100 kHz:")
print(f"potential weight w at probed depth {weight:.4f}")
print(f"conductance G {Y_ref.real*1e3:.3f} mS/cm2")
print(f"C fall per decade, Riccati {fall_ref*np.log(10)*1e9:.3f} nF/cm2")
print(f"C fall per decade, weak law {fall_law*np.log(10)*1e9:.3f} nF/cm2")
print(f"(G/w)/(-dC/dln w), Riccati {loss_ref/fall_ref:.4f}")
print(f"density returned by weak law "
      f"{trap_density*loss_ref/loss_law:.3e} cm^-3 eV^-1")
print("Neglected effects at 100 kHz: change of C, change of G/w")
for name, Y in effects:
    dc, dg = changes(Y)
    print(f"{name}: {dc:+.3f} %, {dg:+.2f} %")
print(f"Cs with degenerate carriers {Cs_fd*1e6:.3f} uF/cm2")
print(f"one-subband dead layer in silicon {dead_layer*1e7:.3f} nm")
print(f"depth shift from capture barrier "
      f"{-np.log(tau0_hot/tau0)/(2*kappa)*1e7:.3f} nm")
print(f"assumed series resistance {series_resistance:.1e} ohm cm2")
print(f"direct-tunnelling conductance {leakage:.1e} S/cm2")
print("Largest relative test deviations:")
print(f"rate equation {kinetic_error:.1e}")
print(f"network C {network_cap_error:.1e}, G/w {network_loss_error:.1e}")
print(f"weak-trapping laws at 1e16 cm^-3 eV^-1: {weak_error:.1e}")
print("OK")
```

Running it gives:

```
temperature 300 K, kT/q 25.85 mV
oxide thickness 5.0 nm
relative permittivities: oxide 3.9, silicon 11.7
trap density 1.0e+19 cm^-3 eV^-1
doping 1.0e+17, surface density 1.0e+19 cm^-3
cross-section 1.0e-15 cm2, velocity 1.0e+07 cm/s
barrier 3.1 eV, oxide mass 0.40 m0
kappa 5.705 nm^-1, 1/(2 kappa) 0.0876 nm
tau0 1.00e-11 s
silicon charge 0.285 uC/cm2
silicon capacitance Cs 5.773 uF/cm2
oxide capacitance 0.6906 uF/cm2
series length s = eps/Cs 0.598 nm
no-trap total capacitance 0.61684 uF/cm2
oxide field at silicon 0.824 MV/cm
Riccati results: f, probed depth, C, G/w, weak-law G/w
     1 kHz 1.541 nm 0.63247 uF/cm2 2.985 3.239 nF/cm2
    10 kHz 1.339 nm 0.62848 uF/cm2 2.478 2.660 nF/cm2
   100 kHz 1.137 nm 0.62520 uF/cm2 2.015 2.139 nF/cm2
  1000 kHz 0.936 nm 0.62257 uF/cm2 1.596 1.674 nF/cm2
At 100 kHz:
potential weight w at probed depth 0.3100
conductance G 1.266 mS/cm2
C fall per decade, Riccati 2.944 nF/cm2
C fall per decade, weak law 3.122 nF/cm2
(G/w)/(-dC/dln w), Riccati 1.5761
density returned by weak law 9.422e+18 cm^-3 eV^-1
Neglected effects at 100 kHz: change of C, change of G/w
degenerate carriers: -0.304 %, +1.40 %
one-subband confinement (Cs only): -4.283 %, +20.64 %
barrier tilt: +0.022 %, +2.63 %
0.2 eV capture barrier: -1.064 %, -60.94 %
equal traps near gate: +0.417 %, +46.77 %
series resistance: -0.000 %, +12.19 %
Cs with degenerate carriers 5.595 uF/cm2
one-subband dead layer in silicon 0.849 nm
depth shift from capture barrier -0.678 nm
assumed series resistance 1.0e-03 ohm cm2
direct-tunnelling conductance 1.2e-16 S/cm2
Largest relative test deviations:
rate equation 7.4e-05
network C 9.2e-08, G/w 1.2e-07
weak-trapping laws at 1e16 cm^-3 eV^-1: 8.0e-05
OK
```
